**Mirror symmetry and the K-point gap in a perpendicular field**

The program tests that a mirror-symmetric, neutral MoS2-like sheet has no gap shift linear in the field $F$, where an electron has energy $+eFz$ and $d$ is the distance between the Mo and S planes. It builds a spin-orbit tight-binding Hamiltonian from atomic positions and asserts that the mirror preserves it, reverses $z$, and makes the spectra at $F$ and $-F$ agree at three wavevectors. It also asserts that the quadratic shift from diagonalization agrees with the second-order sum; both print as 31.1 μeV at 2 MV/cm without screening, against $eFd=32$ meV. Contrasting cases assert a linear slope for unequal faces and a splitting proportional to $|F|$ for a degenerate pair between $\Gamma$ and M. A Hartree calculation asserts that the screened gap is even in the field and that its shift grows nearly fourfold when the field doubles from 5 to 10 MV/cm. For a one-sided gate with the channel charge placed in the Mo plane, the charge-induced linear shift is −2.41 meV without screening by the layer, in agreement with the formula based on sulphur weights. Screening in the same Hartree model, which the program does not apply to this shift, would reduce it to about −0.27 meV. The printed sizes of exchange, strain and other neglected effects are rough estimates, not tested predictions.

## Program and output

```python
"""
Result under test: a mirror-symmetric neutral MoS2-like monolayer has no
linear shift of its K-point gap in a perpendicular field F.
Electron energy in the field: +e F z. Mirror: z -> -z through the Mo plane.
Basis: 5 Mo d orbitals, 3 p orbitals on the top S, 3 on the bottom S; spin.
Energies in eV, lengths in nm, fields in V/nm (1 V/nm = 10 MV/cm).
Layer energies are ordered (Mo, top S, bottom S).
Model parameters are round values. They give a K gap of roughly the size of
the optical gap of monolayer MoS2, but the model's highest valence and lowest
conduction states lie away from K.
"""
import numpy as np
from scipy import constants as const

a, d = 0.32, 0.16                 # lattice constant, Mo-S plane distance
E_dz2, E_d_other, E_p = 0.0, -0.6, -3.0
pd_sigma, pd_pi = 2.5, -1.2
dd_sigma, dd_pi, dd_delta = -0.8, 0.3, 0.0
pp_sigma, pp_pi = 0.8, -0.2
so_Mo, so_S = 0.08, 0.05
F = 0.2                           # example field
z_layer = np.array([0.0, d, -d])
counts = [5, 3, 3]

# A d orbital is a normalized symmetric traceless tensor D: n.D.n
D = np.zeros((5, 3, 3))
D[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
D[1] = np.diag([1, -1, 0]) / np.sqrt(2)
for index, (i, j) in zip((2, 3, 4), ((0, 1), (0, 2), (1, 2))):
    D[index, i, j] = D[index, j, i] = 1 / np.sqrt(2)


def hop_dp(n):
    Dn = D @ n
    s = Dn @ n
    return (pd_sigma * np.sqrt(1.5) * np.outer(s, n)
            + pd_pi * np.sqrt(2) * (Dn - np.outer(s, n)))


def hop_dd(n):
    Dn = D @ n
    s = Dn @ n
    sigma = 1.5 * np.outer(s, s)
    pi = 2 * (Dn @ Dn.T - np.outer(s, s))
    return dd_sigma*sigma + dd_pi*pi + dd_delta*(np.eye(5)-sigma-pi)


def hop_pp(n):
    return pp_sigma*np.outer(n, n) + pp_pi*(np.eye(3)-np.outer(n, n))


angles = np.arange(6) * np.pi / 3
neighbours = a * np.column_stack((np.cos(angles), np.sin(angles)))
angles = np.pi / 6 + np.arange(3) * 2 * np.pi / 3
bonds = a / np.sqrt(3) * np.column_stack((np.cos(angles), np.sin(angles)))
bond_length = np.hypot(a / np.sqrt(3), d)


def orbital_hamiltonian(k, layer_energy=(0, 0, 0), bond_asymmetry=0.0):
    H = np.zeros((11, 11), complex)
    for R in neighbours:
        phase = np.exp(1j * np.dot(k, R))
        n = np.array([R[0], R[1], 0]) / a
        H[:5, :5] += phase * hop_dd(n)
        H[5:8, 5:8] += phase * hop_pp(n)
        H[8:, 8:] += phase * hop_pp(n)
    for b in bonds:
        phase = np.exp(1j * np.dot(k, b))
        top = np.array([b[0], b[1], d]) / bond_length
        bottom = np.array([b[0], b[1], -d]) / bond_length
        H[:5, 5:8] += phase * (1 + bond_asymmetry) * hop_dp(top)
        H[:5, 8:] += phase * hop_dp(bottom)
    H[5:8, 8:] = hop_pp(np.array([0.0, 0.0, 1.0]))
    H[5:8, :5] = H[:5, 5:8].conj().T
    H[8:, :5] = H[:5, 8:].conj().T
    H[8:, 5:8] = H[5:8, 8:].conj().T
    H += np.diag([E_dz2] + [E_d_other] * 4 + [E_p] * 6)
    H += np.diag(np.repeat(layer_energy, counts))
    return H


# Angular momentum matrices, from infinitesimal rotations of the orbitals
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
L_p = -1j * levi
L_d = np.array([[[np.trace(D[i] @ (l @ D[j] - D[j] @ l))
                  for j in range(5)] for i in range(5)] for l in L_p])
assert np.allclose(sum(l @ l for l in L_p), 2 * np.eye(3))
assert np.allclose(sum(l @ l for l in L_d), 6 * np.eye(5))
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], complex)
H_so = np.zeros((22, 22), complex)
for axis in range(3):
    L = np.zeros((11, 11), complex)
    L[:5, :5] = so_Mo * L_d[axis]
    L[5:8, 5:8] = L[8:, 8:] = so_S * L_p[axis]
    H_so += np.kron(L, pauli[axis] / 2)


def hamiltonian(k, layer_energy=(0, 0, 0), bond_asymmetry=0.0):
    H = orbital_hamiltonian(k, layer_energy, bond_asymmetry)
    return np.kron(H, np.eye(2)) + H_so


K = np.array([4 * np.pi / (3 * a), 0.0])
V, C = 13, 14                    # highest filled and lowest empty state


def gap(layer_energy=(0, 0, 0), bond_asymmetry=0.0):
    E = np.linalg.eigvalsh(hamiltonian(K, layer_energy, bond_asymmetry))
    return E[C] - E[V]


# Mirror acting on orbitals, layers and spin
reflect = np.diag([1.0, 1.0, -1.0])
M_orb = np.zeros((11, 11))
M_orb[:5, :5] = [[np.trace(D[i] @ reflect @ D[j] @ reflect)
                  for j in range(5)] for i in range(5)]
M_orb[5:8, 8:] = M_orb[8:, 5:8] = reflect
M = np.kron(M_orb, pauli[2])
Z = np.diag(np.repeat(np.repeat(z_layer, counts), 2))
assert np.allclose(M @ Z @ M.conj().T, -Z)
largest_difference = 0.0
broken_difference = 0.0
for k in (K, np.array([2.1, 3.7]), np.array([-5.2, 1.3])):
    H0 = hamiltonian(k)
    assert np.allclose(M @ H0 @ M.conj().T, H0, atol=1e-12)
    plus = np.linalg.eigvalsh(hamiltonian(k, F * z_layer))
    minus = np.linalg.eigvalsh(hamiltonian(k, -F * z_layer))
    largest_difference = max(largest_difference, np.max(abs(plus-minus)))
    plus = np.linalg.eigvalsh(hamiltonian(k, F * z_layer, 0.1))
    minus = np.linalg.eigvalsh(hamiltonian(k, -F * z_layer, 0.1))
    broken_difference = max(broken_difference, np.max(abs(plus-minus)))
assert largest_difference < 1e-11
assert broken_difference > 1e-5

# Angular quadrature: parity of z between orbitals on one atom
x, wx = np.polynomial.legendre.leggauss(12)
phi = np.arange(16) * 2 * np.pi / 16
cos_t, phi_grid = np.meshgrid(x, phi, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
n = np.stack((sin_t*np.cos(phi_grid), sin_t*np.sin(phi_grid), cos_t))
n = n.reshape(3, -1)
weight = np.repeat(wx, 16) * 2 * np.pi / 16
p_fun = np.sqrt(3 / (4 * np.pi)) * n
d_fun = np.sqrt(15/(8*np.pi)) * np.einsum("iab,ag,bg->ig", D, n, n)
assert np.allclose((d_fun * weight) @ d_fun.T, np.eye(5))
assert np.max(abs((d_fun * weight * n[2]) @ d_fun.T)) < 1e-12
assert np.max(abs((p_fun * weight * n[2]) @ p_fun.T)) < 1e-12
angular_dp = np.sum(d_fun[0] * weight * n[2] * p_fun[2])
assert abs(angular_dp - 2 / np.sqrt(15)) < 1e-12

# States on either side of the gap, slope and second-order shift at K
E, states = np.linalg.eigh(hamiltonian(K))
gap0 = E[C] - E[V]
assert min(E[V]-E[V-1], E[C+1]-E[C], gap0) > 1e-4
for s in (V, C):
    parity = np.vdot(states[:, s], M @ states[:, s]).real
    assert abs(abs(parity) - 1) < 1e-9
z_matrix = states.conj().T @ Z @ states
assert max(abs(z_matrix[V, V]), abs(z_matrix[C, C])) < 1e-11
slope = (gap(F * z_layer) - gap(-F * z_layer)) / (2 * F)
assert abs(slope) < 1e-11


def second_order(s):
    return sum(abs(z_matrix[m, s])**2 / (E[s] - E[m])
               for m in range(22) if m != s)


shift_formula = F**2 * (second_order(C) - second_order(V))
shift_direct = (gap(F*z_layer) + gap(-F*z_layer)) / 2 - gap0
assert abs(shift_formula / shift_direct - 1) < 5e-3
S_weight = np.sum(abs(states[10:, :])**2, axis=0)

# Spin partners: z does not join them at K, but does away from K
partner_K = abs(z_matrix[C, C + 1])
_, nearby = np.linalg.eigh(hamiltonian(0.95 * K))
partner_off = abs(np.vdot(nearby[:, C], Z @ nearby[:, C + 1]))
assert partner_K < 1e-10 and partner_off > 1e-7

# Degenerate contrast halfway from Gamma to M
k_half = np.array([0.0, np.pi / (np.sqrt(3) * a)])


def pair_splitting(field):
    e = np.linalg.eigvalsh(hamiltonian(k_half, field * z_layer))
    return e[V] - e[V - 1]


assert pair_splitting(0.0) < 1e-10
split_1, split_2 = pair_splitting(F), pair_splitting(2 * F)
assert split_1 > 1e-8 and abs(split_2 / split_1 - 2) < 0.02
assert abs(pair_splitting(-F) - split_1) < 1e-11

# Unequal faces: top Mo-S hopping raised by ten per cent
asymmetry, step = 0.10, 0.05
_, v = np.linalg.eigh(hamiltonian(K, bond_asymmetry=asymmetry))
dipole_difference = (np.vdot(v[:, C], Z @ v[:, C])
                     - np.vdot(v[:, V], Z @ v[:, V])).real
broken_slope = (gap(step * z_layer, asymmetry)
                - gap(-step * z_layer, asymmetry)) / (2 * step)
assert abs(broken_slope) > 1e-5
assert abs(broken_slope / dipole_difference - 1) < 1e-2

# Self-consistent Hartree screening between the three atomic planes
b1 = 2 * np.pi / a * np.array([1, -1 / np.sqrt(3)])
b2 = 2 * np.pi / a * np.array([0, 2 / np.sqrt(3)])
H_grid = np.array([orbital_hamiltonian((i*b1 + j*b2) / 9)
                   for i in range(9) for j in range(9)])
area = np.sqrt(3) / 2 * a**2
e_over_eps0 = const.e / const.epsilon_0 * 1e9       # V nm
W = -e_over_eps0/(2*area) * abs(z_layer[:, None] - z_layer[None, :])


def layer_electrons(u):
    H = H_grid + np.diag(np.repeat(u, counts))
    _, vectors = np.linalg.eigh(H)
    q = 2 * np.mean(np.sum(abs(vectors[:, :, :7])**2, axis=2), axis=0)
    return np.array([q[:5].sum(), q[5:8].sum(), q[8:].sum()])


q_neutral = layer_electrons(np.zeros(3))


def screened_energies(field):
    def residual(u):
        return u - field*z_layer - W @ (layer_electrons(u)-q_neutral)
    u = np.zeros(3)
    for _ in range(8):
        r = residual(u)
        if np.max(abs(r)) < 1e-11:
            break
        J = np.column_stack([(residual(u + h) - residual(u - h)) / 2e-4
                             for h in 1e-4 * np.eye(3)])
        u = u - np.linalg.solve(J, r)
    assert np.max(abs(residual(u))) < 1e-9
    return u


u_plus, u_minus = screened_energies(F), screened_energies(-F)
screened_shift = gap(u_plus) - gap0
screening = 2 * F * d / (u_plus[1] - u_plus[2])
assert screening > 1
assert abs(gap(u_plus) - gap(u_minus)) < 1e-9
shift_half = gap(screened_energies(0.5)) - gap0
shift_one = gap(screened_energies(1.0)) - gap0
assert abs(shift_one / shift_half - 4) < 0.2

# One-sided gate in vacuum; channel charge placed in the Mo plane
gate_below = gap((0, 0, -F * d))
gate_above = gap((0, -F * d, 0))
hole_charge = gap((0, 0, F * d))
assert abs(gate_below - gate_above) < 1e-11
charge_linear = (gate_below - hole_charge) / 2
charge_formula = -F * d * (S_weight[C] - S_weight[V]) / 2
assert abs(charge_linear / charge_formula - 1) < 1e-2
F_SI = F * 1e9
sheet_charge = const.epsilon_0 * F_SI
density = sheet_charge / const.e                    # per square metre

# Rough sizes of neglected effects
radial, promotion = 0.1, 5.0                       # nm, eV
atomic_shift = (F * radial * angular_dp)**2 / promotion
mass, degeneracy, T = 0.5, 4, 300.0
kT = const.k * T / const.e
fermi = (2*np.pi*const.hbar**2*density
         / (degeneracy*mass*const.m_e*const.e))
kF = np.sqrt(4 * np.pi * density / degeneracy) * 1e-9
r0 = 4.0                                           # nm, 2D screening
exchange = e_over_eps0 / (4 * np.pi) * kF / (1 + r0 * kF)
barrier = 4.0                                      # eV
wkb = (4*np.sqrt(2*const.m_e)*(barrier*const.e)**1.5
       / (3*const.hbar*const.e*F_SI))
pressure = const.epsilon_0 * F_SI**2 / 2
radius, stiffness, poisson = 500e-9, 180.0, 0.25
height = (3*(1-poisson)*pressure*radius**4/(8*stiffness))**(1/3)
strain = 2 / 3 * (height / radius)**2
gap_per_percent = 0.1                              # eV, magnitude
strain_shift = strain * 100 * gap_per_percent

print(f"lattice constant: {a:.2f} nm")
print(f"Mo-S plane distance d: {d:.2f} nm")
print(f"on-site dz2, other d, p: {E_dz2}, {E_d_other}, {E_p} eV")
print(f"pd sigma, pi: {pd_sigma}, {pd_pi} eV")
print(f"dd sigma, pi, delta: {dd_sigma}, {dd_pi}, {dd_delta} eV")
print(f"pp sigma, pi: {pp_sigma}, {pp_pi} eV")
print(f"spin-orbit Mo, S: {so_Mo}, {so_S} eV")
print(f"example field: {F*10:.1f} MV/cm = {F:.2f} V/nm")
print(f"K gap at zero field: {gap0:.4f} eV")
print(f"valence spin splitting at K: {(E[V]-E[V-1])*1e3:.1f} meV")
print(f"conduction spin splitting at K: {(E[C+1]-E[C])*1e3:.2f} meV")
print(f"S weight, lowest empty state at K: {S_weight[C]:.4f}")
print(f"S weight, highest filled state at K: {S_weight[V]:.4f}")
print(f"largest E(F)-E(-F), three k: {largest_difference:.1e} eV")
print(f"linear gap slope, symmetric: {abs(slope):.1e} e nm")
print(f"energy eFd for comparison: {F*d*1e3:.2f} meV")
print(f"quadratic shift, direct: {shift_direct*1e6:.3f} microeV")
print(f"quadratic shift, formula: {shift_formula*1e6:.3f} microeV")
print(f"Hartree screening factor: {screening:.3f}")
print(f"screened gap shift: {screened_shift*1e6:.3f} microeV")
print(f"screened shift ratio, 10 to 5 MV/cm: {shift_one/shift_half:.3f}")
print(f"spin-partner dipole at K: {partner_K:.1e} e nm")
print(f"spin-partner dipole at 0.95 K: {partner_off:.2e} e nm")
print(f"Gamma-M pair splitting at F: {split_1*1e6:.3f} microeV")
print(f"Gamma-M pair splitting at 2F: {split_2*1e6:.3f} microeV")
print(f"top-bond hopping increase: {asymmetry*100:.0f} percent")
print(f"gap slope, unequal faces: {broken_slope:.5f} e nm")
print(f"linear shift, unequal faces: {broken_slope*F*1e3:.3f} meV")
print(f"one-sided gate charge: {sheet_charge*100:.4f} uC/cm2")
print(f"channel density: {density*1e-4:.3e} cm^-2")
print(f"unscreened charge-linear gap shift, direct: {charge_linear*1e3:.3f} meV")
print(f"unscreened charge-linear shift, formula: {charge_formula*1e3:.3f} meV")
print(f"rough Mo d-p radius, energy: {radial} nm, {promotion} eV")
print(f"neglected Mo d-p shift scale: {atomic_shift*1e6:.1f} microeV")
print(f"rough mass, degeneracy: {mass} m_e, {degeneracy}")
print(f"thermal energy at {T:.0f} K: {kT*1e3:.2f} meV")
print(f"zero-temperature Fermi energy: {fermi*1e3:.2f} meV")
print(f"rough 2D screening length: {r0:.1f} nm")
print(f"zero-temperature channel exchange scale: {exchange*1e3:.0f} meV")
print(f"rough emission barrier: {barrier:.1f} eV")
print(f"field-emission WKB exponent: {wkb:.0f}")
print(f"one-sided gate pressure: {pressure/const.torr:.0f} Torr")
print(f"drum radius: {radius*1e9:.0f} nm")
print(f"rough stiffness, Poisson ratio: {stiffness:.0f} N/m, {poisson}")
print(f"drum deflection: {height*1e9:.1f} nm")
print(f"drum strain: {strain*100:.3f} percent")
print(f"rough gap change per percent strain: {gap_per_percent} eV")
print(f"strain gap-shift scale: {strain_shift*1e3:.0f} meV")
print("finished without a failed check")
```

Output:

```
lattice constant: 0.32 nm
Mo-S plane distance d: 0.16 nm
on-site dz2, other d, p: 0.0, -0.6, -3.0 eV
pd sigma, pi: 2.5, -1.2 eV
dd sigma, pi, delta: -0.8, 0.3, 0.0 eV
pp sigma, pi: 0.8, -0.2 eV
spin-orbit Mo, S: 0.08, 0.05 eV
example field: 2.0 MV/cm = 0.20 V/nm
K gap at zero field: 1.8483 eV
valence spin splitting at K: 156.7 meV
conduction spin splitting at K: 9.79 meV
S weight, lowest empty state at K: 0.1838
S weight, highest filled state at K: 0.0329
largest E(F)-E(-F), three k: 1.2e-14 eV
linear gap slope, symmetric: 0.0e+00 e nm
energy eFd for comparison: 32.00 meV
quadratic shift, direct: 31.124 microeV
quadratic shift, formula: 31.125 microeV
Hartree screening factor: 12.092
screened gap shift: 0.095 microeV
screened shift ratio, 10 to 5 MV/cm: 4.000
spin-partner dipole at K: 7.6e-18 e nm
spin-partner dipole at 0.95 K: 1.27e-03 e nm
Gamma-M pair splitting at F: 330.463 microeV
Gamma-M pair splitting at 2F: 660.884 microeV
top-bond hopping increase: 10 percent
gap slope, unequal faces: 0.00339 e nm
linear shift, unequal faces: 0.679 meV
one-sided gate charge: 0.1771 uC/cm2
channel density: 1.105e+12 cm^-2
unscreened charge-linear gap shift, direct: -2.413 meV
unscreened charge-linear shift, formula: -2.413 meV
rough Mo d-p radius, energy: 0.1 nm, 5.0 eV
neglected Mo d-p shift scale: 21.3 microeV
rough mass, degeneracy: 0.5 m_e, 4
thermal energy at 300 K: 25.85 meV
zero-temperature Fermi energy: 2.65 meV
rough 2D screening length: 4.0 nm
zero-temperature channel exchange scale: 154 meV
rough emission barrier: 4.0 eV
field-emission WKB exponent: 273
one-sided gate pressure: 1328 Torr
drum radius: 500 nm
rough stiffness, Poisson ratio: 180 N/m, 0.25
drum deflection: 25.9 nm
drum strain: 0.178 percent
rough gap change per percent strain: 0.1 eV
strain gap-shift scale: 18 meV
finished without a failed check
```
